# RPA plus SOSEX from ring amplitudes: finite cell and infinite gas: test program

```python
# RPA + second-order screened exchange (SOSEX) from direct-ring amplitudes, electron gas, hartree units.
# Cell: L^3 = 4 pi N rs^3/3, k = 2 pi n/L, v(q) = 1/(pi L |n|^2), v(0) = 0, free-electron energies.
# Under test: T = -v s s'/(w+w'), s(w) = prod (w+w_n)/(w+Omega_n), 0 < s <= 1 (w pair energies, Omega RPA roots);
# same-spin i=j or a=b terms cancel in RPA+SOSEX; in a gapped cell RPA+SOSEX -> exact E2 as rs -> 0;
# in the infinite gas RPA+SOSEX = c0 ln rs + c1 + e2x + O(rs ln rs) per electron.
import itertools
import numpy as np
from scipy import integrate, constants
from scipy.special import zeta
pi = np.pi
EV = constants.physical_constants['Hartree energy in eV'][0]
def show(label, x, unit, f='.6f'): print(f"{label} = {x:{f}} {unit}")
def side(rs, n): return (4*pi*n/3)**(1/3)*rs
def lattice(c):
    r = int(np.sqrt(c)); g = np.arange(-r, r+1)
    v = np.array(np.meshgrid(g, g, g, indexing='ij')).reshape(3, -1).T
    v = v[(v**2).sum(1) <= c]
    return v[np.argsort((v**2).sum(1), kind='stable')]
def gauss(n):
    x, w = np.polynomial.legendre.leggauss(n); return (x+1)/2, w/2

def ring_cell(rs, nf, ns, cut, on_q=False, bare=False):
    """Factorized amplitudes. Returns RPA, SOSEX and their Pauli-violating parts. nf: filled shell, ns: spins."""
    k = lattice(nf); L = side(rs, ns*len(k))
    q = lattice(cut if on_q else (np.sqrt(cut)+np.sqrt(nf))**2+1e-9)[1:]
    a2 = ((q[:, None]+k[None])**2).sum(2)
    ok = (a2 > nf) if on_q else (a2 > nf) & (a2 <= cut)
    w = np.where(ok, a2-(k**2).sum(1), 1)*2*pi**2/L**2
    v = (1/(pi*L*(q**2).sum(1)))[:, None, None]
    den = w[:, :, None]+w[:, None, :]
    s = np.ones_like(w)
    if not bare:
        u = np.sqrt(w*ok)
        om = np.sqrt(np.linalg.eigvalsh(2*ns*v*u[:, :, None]*u[:, None, :]+(w**2)[:, :, None]*np.eye(len(k))))
        s = np.prod(den/(w[:, :, None]+om[:, None, :]), axis=2)
    s = s*ok
    T = -v*s[:, :, None]*s[:, None, :]/den
    kk = k[:, None]+k[None]; P = q[:, None, None]+kk[None]
    vx = 1/(pi*L*np.maximum((P**2).sum(3), 1))
    pv = (kk == 0).all(2)[None] | (P+q[:, None, None] == 0).all(3)
    return .5*ns*ns*(v*T).sum(), -.5*ns*(vx*T).sum(), .5*ns*(v*T*pv).sum(), -.5*ns*(vx*T*pv).sum()

# ---- dense spin-orbital Riccati equation, N = 14, rs = 1, 33 plane waves
basis = lattice(4); M = len(basis); L = side(1.0, 14); unit = 2*pi**2/L**2
sp, io, ia = np.array([(x, i, a) for x in (0, 1) for i in range(7) for a in range(7, M)]).T
qp = basis[ia]-basis[io]; w = unit*((basis[ia]**2).sum(1)-(basis[io]**2).sum(1))
vp = 1/(pi*L*(qp**2).sum(1))
K = (qp[:, None] == qp[None]).all(2)*vp[:, None]
opp = (qp[:, None] == -qp[None]).all(2); B = opp*vp[:, None]
same = sp[:, None] == sp[None]
Bx = opp*same/(pi*L*((basis[ia][:, None]-basis[io][None])**2).sum(2))
pauli = same & ((io[:, None] == io[None]) | (ia[:, None] == ia[None]))
D = w[:, None]+w[None]
def riccati(allowed):
    T = np.zeros_like(B)
    for _ in range(400):
        new = -allowed*(B+K@T+T@K+T@B@T)/D
        if abs(new-T).max() < 1e-13: return new
        T = new
    raise AssertionError("no convergence")
T = riccati(1.0); s_dense = 1+T.sum(1)
e_rpa, e_sx, pv_d, pv_x = ring_cell(1.0, 1, 2, 4)
assert abs(T+B*np.outer(s_dense, s_dense)/D).max() < 1e-11 and 0 < s_dense.min() and s_dense.max() <= 1
assert abs(.5*(B*T).sum()-e_rpa) < 1e-10 and abs(-.5*(Bx*T).sum()-e_sx) < 1e-10
A = np.diag(w)+K; ev, U = np.linalg.eigh(A-B); S = (U*np.sqrt(ev))@U.T
assert abs(.5*(np.sqrt(np.linalg.eigvalsh(S@(A+B)@S)).sum()-np.trace(A))-e_rpa) < 1e-9
assert abs(.5*(B*T*pauli).sum()-pv_d) < 1e-10 and pv_d < -1e-2
assert abs(.5*((B-Bx)*T*pauli).sum()) < 1e-13 and abs(pv_d+pv_x) < 1e-13
leak = .5*((B-Bx)*(T-riccati(1.0*~pauli))).sum(); assert abs(leak) > 1e-4
blk = (qp == [1, 0, 0]).all(1); wb = w[blk]; v1 = 1/(pi*L); w1, w2 = wb.min(), wb.max()
n1, n2 = np.isclose(wb, w1).sum(), np.isclose(wb, w2).sum(); assert n1+n2 == len(wb)
ca, cb = 2*v1*n1*w1, 2*v1*n2*w2
Om = np.sort(np.sqrt(np.roots([1, -(w1**2+w2**2+ca+cb), (w1*w2)**2+ca*w2**2+cb*w1**2])))
sfun = lambda x: (x+w1)*(x+w2)/((x+Om[0])*(x+Om[1]))
assert abs(sfun(wb)-s_dense[blk]).max() < 1e-11
for x in (w1, w2):
    val = integrate.quad(lambda u: x/(x*x+u*u)*np.log1p((2*v1*wb/(wb**2+u*u)).sum()), 0, np.inf)[0]
    assert abs(np.exp(-val/pi)-sfun(x)) < 1e-8
print(f"N=14, rs=1 bohr, M={M} plane waves; q=(1,0,0): {n1} pairs at w1, {n2} at w2")
show("L", L, "bohr"); show("v(q)", v1, "Ha")
print(f"w1, w2 = {w1:.6f}, {w2:.6f} Ha; Omega1, Omega2 = {Om[0]:.6f}, {Om[1]:.6f} Ha")
print(f"s(w1), s(w2) = {sfun(w1):.6f}, {sfun(w2):.6f}; T(w1,w1) = {-v1*sfun(w1)**2/(2*w1):.6f}")
show("block RPA energy", .5*(Om.sum()-w1-w2-len(wb)*v1), "Ha")
show("E_RPA", e_rpa, "Ha"); show("E_SOSEX", e_sx, "Ha"); show("E_RPA+SOSEX", e_rpa+e_sx, "Ha")
show("Pauli-violating part of RPA", pv_d, "Ha"); show("Pauli-violating part of SOSEX", pv_x, "Ha")
show("indirect effect of Pauli-violating amplitudes", leak, "Ha")
r1 = ring_cell(1.0, 0, 1, 4); assert r1[0] < -1e-3 and abs(r1[0]+r1[1]) < 1e-14
print(f"N=1, rs=1, M=33: RPA = {r1[0]:.6f} Ha, SOSEX = {r1[1]:.6f} Ha")

# ---- second-quantized V acting on determinants (values in units of 1/(pi L))
def make_apply(bas):
    b = [tuple(x) for x in bas.tolist()]; m = len(b); idx = {x: i for i, x in enumerate(b)}
    tab = [[[] for _ in b] for _ in b]
    for i, j, a in itertools.product(range(m), repeat=3):
        c = idx.get(tuple(b[i][t]+b[j][t]-b[a][t] for t in range(3)))
        if c is not None and a != i: tab[i][j].append((a, c, 1/sum((b[a][t]-b[i][t])**2 for t in range(3))))
    def apply(det, keep=None):
        occ = [p for p in range(2*m) if det >> p & 1]; out = {}
        for x, i in enumerate(occ):
            for y in range(x+1, len(occ)):
                j = occ[y]; rest = det ^ (1 << i) ^ (1 << j); oi, oj = i//m*m, j//m*m
                for a, c, val in tab[i % m][j % m]:
                    a += oi; c += oj
                    if a == c or rest >> a & 1 or rest >> c & 1: continue
                    mid = rest | 1 << c; new = mid | 1 << a
                    if keep is not None and new not in keep: continue
                    par = x+y-1+(rest & ((1 << c)-1)).bit_count()+(mid & ((1 << a)-1)).bit_count()
                    out[new] = out.get(new, 0.0)+(-val if par & 1 else val)
        return out
    kin = lambda det: sum(sum(t*t for t in b[p % m]) for p in range(2*m) if det >> p & 1)
    return apply, kin
def perturb(apply, kin, ref, n):
    first = apply(ref); e1 = first.pop(ref); k0 = kin(ref)
    c = {d: -val/(kin(d)-k0) for d, val in first.items()}
    e3 = sum(cd*sum(val*c[e] for e, val in apply(d, c).items())-e1*cd*cd for d, cd in c.items())
    return e1, sum(first[d]*c[d] for d in c)/(2*pi**4), e3*side(1.0, n)/(4*pi**7)
_, E2, E3 = perturb(*make_apply(basis), 127 | 127 << M, 14)
b14 = ring_cell(1.0, 1, 2, 4, bare=True); small = ring_cell(1e-4, 1, 2, 4)
assert abs(b14[0]+b14[1]-E2) < 1e-12 and abs(small[0]+small[1]-E2) < 5e-5 and abs(small[0]-E2) > 1e-2
slope = (small[0]+small[1]-E2)/1e-4; assert abs(slope-E3) > 1e-4
print("N=14, M=33, rs -> 0")
show("E2 from determinants", E2, "Ha"); show("RPA limit", b14[0], "Ha"); show("SOSEX limit", b14[1], "Ha")
show("RPA+SOSEX at rs=1e-4", small[0]+small[1], "Ha")
show("third-order slope E3/rs", E3, "Ha/bohr", '.5f'); show("RPA+SOSEX finite-difference slope", slope, "Ha/bohr", '.5f')
b19 = lattice(2); ap, kin = make_apply(b19); e1, E2p, E3p = perturb(ap, kin, 127, 7)
cmb = np.array(list(itertools.combinations(range(19), 7))); cmb = cmb[(b19[cmb].sum(1) == 0).all(1)]
dets = [sum(1 << p for p in row) for row in cmb.tolist()]; pos = {d: i for i, d in enumerate(dets)}
V = -e1*np.eye(len(dets))
for d in dets:
    for e, val in ap(d).items(): V[pos[e], pos[d]] += val
kd = np.array([kin(d)-kin(127) for d in dets]); Lp = side(0.01, 7)
fci = np.linalg.eigvalsh(np.diag(kd*2*pi**2/Lp**2)+V/(pi*Lp))[0]; r7 = ring_cell(0.01, 1, 1, 2)
assert abs(fci-E2p-0.01*E3p) < 1e-6 and abs((r7[0]+r7[1])/fci-1) < 0.01 and r7[0]/fci > 1.2
print(f"N=7 polarized, M=19, rs=0.01, {len(dets)} determinants")
print(f"FCI = {fci:.7f} Ha, E2 = {E2p:.7f} Ha, E2+E3 = {E2p+0.01*E3p:.7f} Ha")
print(f"RPA = {r7[0]:.7f} Ha, RPA+SOSEX = {r7[0]+r7[1]:.7f} Ha")
tail = lambda c: -49*(4*pi/3)**2/(4*pi**4*len(lattice(c)))
lo, hi = ring_cell(1, 1, 2, 100, True, True), ring_cell(1, 1, 2, 256, True, True)
assert abs((hi[0]+hi[1]-lo[0]-lo[1])/(tail(100)-tail(256))-1) < 0.05
t = tail(256); show("N=14 tail beyond |q|^2=256 (RPA 2x, SOSEX -1x)", t, "Ha", '.3e')
print("N=14 complete basis, Ha/electron: rs, RPA, SOSEX, sum")
for rs in (0, 0.5, 1, 2):
    r = hi if rs == 0 else ring_cell(rs, 1, 2, 256, True)
    print(f"  {rs}: {(r[0]+2*t)/14:.6f} {(r[1]-t)/14:.6f} {(r[0]+r[1]+t)/14:.6f}")
show("cell constant", (hi[0]+hi[1]+t)/14*EV, "eV/electron", '.4f')

# ---- infinite gas: q in k_F, X = k_z + q/2, annuli u0 <= rho^2 <= u1
def F(a, b, c):
    R = np.sqrt((a-b)**2+2*c*(a+b)+c*c)
    def part(a, b):
        h = np.where(a > b+c, 4*a*c/(R+abs(a-b-c)), R+b-a+c)
        return a*np.log1p(b*(h+2*c)/(2*c*(R+a+c)))
    return part(a, b)+part(b, a)-2*a*b/(R+a+b+c)
g40, w40 = gauss(40); ra, rb = g40*np.sqrt(.7), g40*np.sqrt(.3); ph = np.arange(96)*2*pi/96
ang = (1/(ra[:, None, None]**2+rb[None, :, None]**2+2*ra[:, None, None]*rb[None, :, None]*np.cos(ph)+.2)).mean(2)
assert abs(4*pi**2*np.sqrt(.21)*((w40*ra)@ang@(w40*rb))-pi**2*F(.7, .3, .2)) < 1e-9
tg, tw = gauss(32); g10, w10 = gauss(10)
seg = lambda a, b: (a+(b-a)*tg**2, 2*(b-a)*tg*tw)
ed = np.array([0, 3e-4, 1e-3, 3e-3, .01, .03, .1, .3, 1, 1.5, 1.8, 1.95, 2, 2.05, 2.2, 2.5, 3, 4])
qs = np.concatenate([(ed[:-1, None]+np.diff(ed)[:, None]*g10).ravel(), 4/g10])
wq = np.concatenate([(np.diff(ed)[:, None]*w10).ravel(), 4*w10/g10**2])
grid = []
for q in qs:
    X, wX = np.hstack([seg(0, 1-q/2), seg(1-q/2, 1+q/2)]) if q < 2 else seg(q/2-1, q/2+1)
    u1 = np.maximum(1-(X-q/2)**2, 0); u0 = np.maximum(1-(X+q/2)**2, 0); du = np.where(u0 > 0, 2*q*X, u1)
    Z = X[:, None]+X[None]; c = Z*Z
    dF = F(u1[:, None], u1[None], c)-F(u0[:, None], u1[None], c)-F(u1[:, None], u0[None], c)+F(u0[:, None], u0[None], c)
    grid.append((X, wX*du/(4*q), np.outer(wX*du, wX*du)/(q**3*Z), np.outer(wX, wX)*dF/(q*Z)))
alpha = (4/(9*pi))**(1/3)
def gas(rs):
    lam = 4*alpha*rs/pi; ed_, ex_ = 0.0, 0.0
    for q, wt, (X, g, Kd, Kx) in zip(qs, wq, grid):
        u = np.sqrt(g*X)
        om = np.sqrt(np.maximum(np.linalg.eigvalsh(np.diag(X*X)+2*lam/q**2*np.outer(u, u)), 0))
        s = np.prod((X[:, None]+X[None])/(X[:, None]+om[None]), axis=1)
        ed_ += wt*s@Kd@s; ex_ += wt*s@Kx@s
    return -3*ed_/(4*pi**2), 3*ex_/(8*pi**2)
def rpa_lindhard(rs):
    lam = 4*alpha*rs/pi; e = np.append(0, np.geomspace(1e-4, 1e5, 28))
    nu = (e[:-1, None]+np.diff(e)[:, None]*g10).ravel()[None]; wn = (np.diff(e)[:, None]*w10).ravel()
    Q = qs[:, None]/2
    g = .5*(1+(nu**2+1-Q**2)/(4*Q)*np.log1p(4*Q/(nu**2+(1-Q)**2))-nu*np.arctan2(2*nu, nu**2+Q**2-1))
    a = lam*g/(4*Q**2); f = np.where(a < 1e-3, -a**2/2+a**3/3-a**4/4, np.log1p(a)-a)
    return 12/(pi**3*lam**2)*((wq*qs**3)@f@wn)
R0 = lambda n: 1-n*np.arctan2(1, n) if n < 20 else 1/(3*n**2)-1/(5*n**4)+1/(7*n**6)-1/(9*n**8)
quad = lambda f: sum(integrate.quad(f, a, b, epsabs=1e-12)[0] for a, b in ((0, 1), (1, 20), (20, np.inf)))
G0 = quad(lambda n: R0(n)**2); c0 = (1-np.log(2))/pi**2; assert abs(3*G0/pi**3-c0) < 1e-10
lnR = quad(lambda n: R0(n)**2*np.log(R0(n)))/G0
G = np.array([2*pi*q*x[2].sum()/16 for q, x in zip(qs, grid)])
delta = -6/pi**3*((wq*(G-G0*(qs < 2))/qs).sum()+G0*np.log(2))
c1 = c0*(np.log(4*alpha/pi)+lnR-.5)+delta
e2x = 3/(8*pi**2)*sum(wt*x[3].sum() for wt, x in zip(wq, grid))
e2x_closed = np.log(2)/6-3*zeta(3)/(4*pi**2); assert abs(e2x-e2x_closed) < 1e-6
res = {rs: gas(rs) for rs in (1, 0.1, 0.01, 1e-3, 1e-4, 1e-5)}
assert abs(res[1][0]-rpa_lindhard(1)) < 1e-6 and abs(res[1e-3][0]-rpa_lindhard(1e-3)) < 1e-6
assert abs(rpa_lindhard(1e-5)-c0*np.log(1e-5)-c1) < 3e-6
assert abs(sum(res[1e-5])-c0*np.log(1e-5)-c1-e2x_closed) < 3e-6
xs = [r[1] for r in res.values()]; assert xs[0] > 0 and np.all(np.diff(xs+[e2x]) > 0)
X, wX = seg(0, 1); h = .5*(1-X*np.log1p(1/X))
Acoef = 4*alpha/pi*3/(16*pi**2)*((wX*X*h)@(4/(X[:, None]+X[None])**2)@(wX*X))
Anum = ((e2x-res[1e-5][1])/1e-5-(e2x-res[1e-4][1])/1e-4)/np.log(10); assert abs(Anum/Acoef-1) < 0.01
print("infinite gas, Ha/electron")
print(f"alpha = {alpha:.6f}, ln(4 alpha/pi) = {np.log(4*alpha/pi):.6f}, <ln R0> = {lnR:.6f}")
show("c0", c0, "Ha", '.7f'); show("delta", delta, "Ha"); show("c1 (RPA)", c1, "Ha")
show("e2x quadrature", e2x, "Ha", '.7f'); show("e2x closed form", e2x_closed, "Ha", '.7f')
show("c1 + e2x", c1+e2x, "Ha"); show("c1 + e2x", (c1+e2x)*EV, "eV", '.4f')
show("A formula", Acoef, "Ha", '.6f'); show("A from amplitudes", Anum, "Ha", '.6f')
print("rs, RPA, SOSEX, sum, sum - c0 ln rs (Ha/electron)")
for rs, r in res.items(): print(f"  {rs:g}: {r[0]:.6f} {r[1]:.6f} {sum(r):.6f} {sum(r)-c0*np.log(rs):.6f}")
print("PASS")
```

Printed output:

```
N=14, rs=1 bohr, M=33 plane waves; q=(1,0,0): 8 pairs at w1, 2 at w2
L = 3.885130 bohr
v(q) = 0.081930 Ha
w1, w2 = 1.307732, 3.923195 Ha; Omega1, Omega2 = 1.805595, 4.103833 Ha
s(w1), s(w2) = 0.812044, 0.892546; T(w1,w1) = -0.020656
block RPA energy = -0.070401 Ha
E_RPA = -0.549044 Ha
E_SOSEX = 0.187456 Ha
E_RPA+SOSEX = -0.361587 Ha
Pauli-violating part of RPA = -0.052141 Ha
Pauli-violating part of SOSEX = 0.052141 Ha
indirect effect of Pauli-violating amplitudes = 0.011144 Ha
N=1, rs=1, M=33: RPA = -0.009917 Ha, SOSEX = 0.009917 Ha
N=14, M=33, rs -> 0
E2 from determinants = -0.525588 Ha
RPA limit = -0.765610 Ha
SOSEX limit = 0.240022 Ha
RPA+SOSEX at rs=1e-4 = -0.525562 Ha
third-order slope E3/rs = 0.17509 Ha/bohr
RPA+SOSEX finite-difference slope = 0.26648 Ha/bohr
N=7 polarized, M=19, rs=0.01, 714 determinants
FCI = -0.0470447 Ha, E2 = -0.0470866 Ha, E2+E3 = -0.0470447 Ha
RPA = -0.1363647 Ha, RPA+SOSEX = -0.0469636 Ha
N=14 tail beyond |q|^2=256 (RPA 2x, SOSEX -1x) = -1.292e-04 Ha
N=14 complete basis, Ha/electron: rs, RPA, SOSEX, sum
  0: -0.073630 0.024693 -0.048936
  0.5: -0.063403 0.022116 -0.041286
  1: -0.056755 0.020359 -0.036395
  2: -0.048203 0.017975 -0.030228
cell constant = -1.3316 eV/electron
infinite gas, Ha/electron
alpha = 0.521062, ln(4 alpha/pi) = -0.410322, <ln R0> = -0.550655
c0 = 0.0310907 Ha
delta = -0.025677 Ha
c1 (RPA) = -0.071099 Ha
e2x quadrature = 0.0241792 Ha
e2x closed form = 0.0241792 Ha
c1 + e2x = -0.046920 Ha
c1 + e2x = -1.2768 eV
A formula = 0.002314 Ha
A from amplitudes = 0.002314 Ha
rs, RPA, SOSEX, sum, sum - c0 ln rs (Ha/electron)
  1: -0.078799 0.019717 -0.059082 -0.059082
  0.1: -0.144042 0.023260 -0.120782 -0.049193
  0.01: -0.214474 0.024035 -0.190439 -0.047261
  0.001: -0.285892 0.024159 -0.261733 -0.046966
  0.0001: -0.357459 0.024177 -0.333282 -0.046926
  1e-05: -0.429045 0.024179 -0.404866 -0.046921
PASS
```
